# Surface Green function and midgap end state of a dimerised chain: test program

```python
# Result under test: a semi-infinite chain with alternating hoppings t1, t2, t1, ...
# (site 1 is the end, bond 1-2 is t1, on-site energies are zero) has end-site
# Green function
#   g(z) = [z^2 + t2^2 - t1^2 - R(z)] / (2 z t2^2),
#   R^2 = (z^2 - A^2)(z^2 - B^2),  A = t1 + t2,  B = |t2 - t1|,  R -> z^2 at infinity,
# and for t1 < t2 a pole at z = 0 of weight w = 1 - (t1/t2)^2; otherwise no pole.
# Energies are in eV, lengths in angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq


def surface_g(z, t1, t2):
    """Closed form; separate principal roots give the physical branch."""
    z = complex(z)
    A, B = t1 + t2, abs(t2 - t1)
    R = np.sqrt(z - A) * np.sqrt(z + A) * np.sqrt(z - B) * np.sqrt(z + B)
    return (z * z + t2**2 - t1**2 - R) / (2 * z * t2**2)


def naive_g(z, t1, t2):
    """Same formula with one principal root of the whole product."""
    z = complex(z)
    R = np.sqrt((z * z - (t1 + t2)**2) * (z * z - (t2 - t1)**2))
    return (z * z + t2**2 - t1**2 - R) / (2 * z * t2**2)


def bonds(n_sites, t1, t2):
    return np.where(np.arange(n_sites - 1) % 2 == 0, t1, t2).astype(float)


def chain_g(z, t1, t2, n_sites=6000):
    """End-site element of (z - H)^-1 for a long finite chain."""
    hop = bonds(n_sites, t1, t2)
    band = np.zeros((3, n_sites), dtype=complex)
    band[0, 1:] = -hop
    band[1] = z
    band[2, :-1] = -hop
    rhs = np.zeros(n_sites, dtype=complex)
    rhs[0] = 1.0
    return solve_banded((1, 1), band, rhs)[0]


def band_weight(t1, t2):
    """Integral of the end-site density of states over both bands."""
    A, B = t1 + t2, abs(t2 - t1)
    dos = lambda E: -surface_g(complex(E, 0.0), t1, t2).imag / np.pi
    return quad(dos, -A, -B, limit=200)[0] + quad(dos, B, A, limit=200)[0]


t1, t2, cell = 0.6, 1.0, 5.0
r = t1 / t2
w = 1 - r**2
A, B = t1 + t2, t2 - t1
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10

# Closed form against the resolvent, for both terminations and the uniform chain
worst = 0.0
for a, b in [(0.6, 1.0), (1.0, 0.6), (0.8, 0.8)]:
    for z in [0.05j, 0.2 + 0.05j, -0.9 + 0.05j, 1.2 + 0.05j, 2.5 + 0.05j, 0.7 - 0.1j]:
        worst = max(worst, abs(surface_g(z, a, b) - chain_g(z, a, b)))
assert worst < 1e-9

# The single principal root fails inside the gap
z_gap = 0.01j
g_true, g_closed, g_naive = chain_g(z_gap, t1, t2), surface_g(z_gap, t1, t2), naive_g(z_gap, t1, t2)
assert abs(g_closed - g_true) < 1e-8 * abs(g_true)
assert abs(g_naive - g_true) > 0.5 * abs(g_true)

# Pole weight by diagonalization; an odd chain has exactly one zero mode
n_odd = 1201
scan = []
for a in [0.3, 0.6, 0.9, 1.2]:
    E, V = eigh_tridiagonal(np.zeros(n_odd), bonds(n_odd, a, 1.0))
    k0 = np.argmin(abs(E))
    assert abs(E[k0]) < 1e-10
    expected = 1 - a**2 if a < 1 else 0.0
    assert abs(V[0, k0]**2 - expected) < 1e-8
    scan.append((a, V[0, k0]**2))
    if a == t1:
        levels, vectors, zero = E, V, k0
psi = vectors[:, zero]
w_diag = psi[0]**2
assert np.max(abs(psi[1::2])) < 1e-9
assert abs(psi[2] / psi[0] + r) < 1e-8

# Band edges, band weight and partial band weight
in_band = np.delete(levels, zero)
assert abs(np.min(abs(in_band)) - B) < 1e-4 and abs(np.max(in_band) - A) < 1e-4
wb = band_weight(t1, t2)
wb_reverse = band_weight(t2, t1)
assert abs(wb - r**2) < 1e-7 and abs(wb_reverse - 1) < 1e-7
part = quad(lambda E: -surface_g(complex(E, 0.0), t1, t2).imag / np.pi, B, 1.0)[0]
part_diag = np.sum(vectors[0, (levels > 0.5 * B) & (levels < 1.0)]**2)
assert abs(part - part_diag) < 3e-3  # discrete levels: error of order 1/n_odd

# Decay length of the probability, read from the eigenvector over five cells
decay = cell / (2 * np.log(1 / r))
decay_diag = 5 * cell / np.log(psi[0]**2 / psi[10]**2)
assert abs(decay - decay_diag) < 1e-6

# Perturbed chains, solved with the full matrix
n_small = 201
hop = bonds(n_small, t1, t2)
H0 = np.diag(hop, 1) + np.diag(hop, -1)

u = 0.1  # end-site potential
H = H0.copy()
H[0, 0] = u
E, V = np.linalg.eigh(H)
E_u = E[np.argmax(V[0]**2)]
E_pole = brentq(lambda x: 1 - u * surface_g(x, t1, t2).real, 1e-6, 0.99 * B)
assert abs(E_u - E_pole) < 1e-9 and abs(E_u - w * u) < 0.02 * w * u

Gamma = 0.02  # contact broadening of the bare end site
H = H0.astype(complex)
H[0, 0] = -0.5j * Gamma
E, V = np.linalg.eig(H)
width = -2 * E[np.argmax(abs(V[0])**2)].imag
assert abs(width - w * Gamma) < 1e-3 * w * Gamma

t_second = 0.05  # second-neighbour hopping
H = H0 + t_second * (np.eye(n_small, k=2) + np.eye(n_small, k=-2))
E, V = np.linalg.eigh(H)
E_second = E[np.argmax(V[0]**2)]
assert abs(E_second + 2 * t_second * r) < 2e-3

cells = 10  # finite chain with a weak bond at both ends
E = eigh_tridiagonal(np.zeros(2 * cells), bonds(2 * cells, t1, t2), eigvals_only=True)
split = 2 * np.min(abs(E))
split_formula = 2 * t2 * w * r**cells
assert abs(split - split_formula) < 0.01 * split_formula

U = 0.5  # on-site repulsion, first-order cost of a second electron
share = np.sum(psi**4)
assert abs(share - (1 - r**2) / (1 + r**2)) < 1e-8
kT = const.k * 300 / const.e
assert U * share > max(abs(E_u), abs(E_second), width, split, kT)

print(f"hopping t1 (end bond) = {t1:.1f} eV, t2 = {t2:.1f} eV")
print(f"cell length = {cell:.1f} angstrom")
print(f"ratio t1/t2 = {r:.2f}")
print(f"band edges |E| = {B:.2f} to {A:.2f} eV")
print(f"full gap = {2*B:.2f} eV = {2*B/hartree:.5f} hartree")
print(f"pole weight, formula = {w:.6f}")
print(f"pole weight, diagonalization = {w_diag:.6f}")
print(f"end-site weight in both bands, quadrature = {wb:.6f}")
print(f"sum of pole and band weights = {w_diag + wb:.6f}")
print(f"band weight with t1 and t2 exchanged = {wb_reverse:.6f}")
print(f"weight in {B:.1f} to 1.0 eV: integral {part:.4f}, levels {part_diag:.4f}")
print(f"probability decay length = {decay:.3f} angstrom = {decay/bohr:.3f} bohr")
for site in (1, 3, 5, 7):
    print(f"zero-mode probability on site {site} = {psi[site-1]**2:.5f}")
print(f"largest |closed form - resolvent| = {worst:.1e} 1/eV")
print(f"Im g at z = 0.01i eV, long chain = {g_true.imag:.4f} 1/eV")
print(f"Im g at z = 0.01i eV, closed form = {g_closed.imag:.4f} 1/eV")
print(f"Im g at z = 0.01i eV, wrong root = {g_naive.imag:.4f} 1/eV")
for eta in (0.1, 0.01, 0.001):
    print(f"z*g at z = {eta}i eV = {(1j*eta*surface_g(1j*eta, t1, t2)).real:.6f}")
for a, weight in scan:
    print(f"t1/t2 = {a:.1f}: zero-mode weight on site 1 = {abs(weight):.6f}")
print(f"end potential {u:.2f} eV: level {E_u:.5f} eV, w*u = {w*u:.5f} eV")
print(f"contact width {Gamma:.3f} eV: level width {width:.6f} eV, w*Gamma = {w*Gamma:.6f} eV")
print(f"second-neighbour hopping {t_second:.2f} eV: level {E_second:.5f} eV")
print(f"first-order second-neighbour shift = {-2*t_second*r:.5f} eV")
print(f"{cells} cells: splitting {split:.6f} eV, formula {split_formula:.6f} eV")
print(f"sum of squared probabilities = {share:.5f}")
print(f"repulsion U = {U:.2f} eV: first-order cost = {U*share:.4f} eV")
print(f"thermal energy at 300 K = {kT:.5f} eV, over half gap = {kT/B:.4f}")
print("all good")
```

It prints:

```
hopping t1 (end bond) = 0.6 eV, t2 = 1.0 eV
cell length = 5.0 angstrom
ratio t1/t2 = 0.60
band edges |E| = 0.40 to 1.60 eV
full gap = 0.80 eV = 0.02940 hartree
pole weight, formula = 0.640000
pole weight, diagonalization = 0.640000
end-site weight in both bands, quadrature = 0.360000
sum of pole and band weights = 1.000000
band weight with t1 and t2 exchanged = 1.000000
weight in 0.4 to 1.0 eV: integral 0.1016, levels 0.1017
probability decay length = 4.894 angstrom = 9.248 bohr
zero-mode probability on site 1 = 0.64000
zero-mode probability on site 3 = 0.23040
zero-mode probability on site 5 = 0.08294
zero-mode probability on site 7 = 0.02986
largest |closed form - resolvent| = 4.3e-15 1/eV
Im g at z = 0.01i eV, long chain = -64.0056 1/eV
Im g at z = 0.01i eV, closed form = -64.0056 1/eV
Im g at z = 0.01i eV, wrong root = 0.0156 1/eV
z*g at z = 0.1i eV = 0.645492
z*g at z = 0.01i eV = 0.640056
z*g at z = 0.001i eV = 0.640001
t1/t2 = 0.3: zero-mode weight on site 1 = 0.910000
t1/t2 = 0.6: zero-mode weight on site 1 = 0.640000
t1/t2 = 0.9: zero-mode weight on site 1 = 0.190000
t1/t2 = 1.2: zero-mode weight on site 1 = 0.000000
end potential 0.10 eV: level 0.06377 eV, w*u = 0.06400 eV
contact width 0.020 eV: level width 0.012800 eV, w*Gamma = 0.012800 eV
second-neighbour hopping 0.05 eV: level -0.06000 eV
first-order second-neighbour shift = -0.06000 eV
10 cells: splitting 0.007741 eV, formula 0.007740 eV
sum of squared probabilities = 0.47059
repulsion U = 0.50 eV: first-order cost = 0.2353 eV
thermal energy at 300 K = 0.02585 eV, over half gap = 0.0646
all good
```
